**Surface photovoltage and the apparent Schottky barrier**

The program tests $qV=kT\ln(1+J_{\rm ph}/J_0)$ and the resulting apparent barrier $\Phi_{\rm app}=\Phi-qV$. Here $V$ is the photovoltage, $\Phi$ the true barrier, $J_{\rm ph}$ the photocurrent density and $J_0=A^*T^2e^{-\Phi/kT}$ the thermionic saturation current density, with $A^*$ the Richardson constant. It asserts that these formulas agree with a numerical current balance built from a momentum-space integral over Fermi–Dirac occupations. Further assertions cover the crossover temperature, temperature slope, flux response, residual band bending, depletion charge, charging time, dark decay, shunt, tunnelling exponent and image-force lowering. For the GaAs example at 80 K, true barriers from 0.60 to 0.90 eV all give an apparent thermionic barrier of 0.151 eV. With tunnelling included and a true barrier of 0.80 eV, the apparent barrier rises from 0.17 to 0.54 eV as the doping increases from $10^{16}$ to $10^{18}$ cm$^{-3}$. Recombination, donor freeze-out, mean free path and the potential drop over the escape depth are sized for the example's parameters, without separate assertions.

## Numerical verification

```python
# Result under test: a metal/semiconductor contact in a photoemission beam is
# forward biased by the surface photovoltage V = kT ln(1 + Jph/J0), where
# J0 = A T^2 exp(-barrier/kT). The barrier read from the spectrum is then
#   apparent = barrier - V = -kT ln( exp(-barrier/kT) + Jph/(A T^2) ).
# Symbols: Jph = photocurrent density, A = Richardson constant of the band,
# zeta = bulk band edge minus Fermi level, bending = band bending at interface.
# Energies are in eV, voltages in V, every other internal quantity is SI.
import numpy as np
from scipy import constants as c, integrate, optimize, special

q, K = c.e, c.k / c.e
NODES, WEIGHTS = np.polynomial.legendre.leggauss(200)

# Rough typical values for a thin metal overlayer on GaAs
MASS_N, MASS_P, EPS_R = 0.067, 0.5, 12.9
DOPING = 1e22                     # m^-3
BARRIER_N, BARRIER_P = 0.80, 0.70
FLUX = 1e17                       # photons per m^2 and s
PAIRS, YIELD = 10.0, 0.1          # collected pairs, emitted electrons per photon
T_COLD = 80.0
EPS = EPS_R * c.epsilon_0
J_N = q * FLUX * (PAIRS + YIELD)
J_P = q * FLUX * (PAIRS - YIELD)


def gauss(func, low, high):
    x = 0.5 * (high - low) * NODES + 0.5 * (high + low)
    return 0.5 * (high - low) * np.sum(WEIGHTS * func(x))


def richardson(mass):
    return 4 * np.pi * q * mass * c.m_e * c.k**2 / c.h**3


def band_density(T, mass):
    return 2 * (2 * np.pi * mass * c.m_e * c.k * T / c.h**2)**1.5


def bulk_zeta(T, doping, mass):
    """Band edge minus Fermi level from the Fermi-Dirac carrier density."""
    def mismatch(eta):
        integral = gauss(lambda t: 2 * t**2 / (np.exp(t**2 - eta) + 1), 0, 8)
        density = band_density(T, mass) * 2 / np.sqrt(np.pi) * integral
        return np.log(density / doping)
    return -K * T * optimize.brentq(mismatch, -60, 30)


def emission_flux(bending, zeta, T, mass):
    """Current of bulk carriers with enough normal momentum, by quadrature."""
    m = mass * c.m_e
    p_thermal = np.sqrt(2 * m * c.k * T)
    low = p_thermal * np.sqrt(bending / (K * T))
    high = p_thermal * np.sqrt(bending / (K * T) + 40)
    p_side_max = p_thermal * np.sqrt(40)
    px = (0.5 * (high - low) * NODES + 0.5 * (high + low))[:, None]
    pt = (0.5 * p_side_max * (NODES + 1))[None, :]
    weight = 0.25 * (high - low) * p_side_max * np.outer(WEIGHTS, WEIGHTS)
    filled = 1 / (np.exp((px**2 + pt**2) / p_thermal**2 + zeta / (K * T)) + 1)
    return q * 2 / c.h**3 * np.sum(weight * px / m * 2 * np.pi * pt * filled)


def steady_voltage(net_current, drive, v_max):
    return optimize.brentq(lambda v: np.log(net_current(v) / drive),
                           1e-7, v_max, xtol=1e-13)


def numeric_spv(barrier, T, drive, mass=MASS_N, doping=DOPING):
    zeta = bulk_zeta(T, doping, mass)
    back = emission_flux(barrier - zeta, zeta, T, mass)
    return steady_voltage(
        lambda v: emission_flux(barrier - zeta - v, zeta, T, mass) - back,
        drive, barrier - zeta - 1e-6)


def saturation(barrier, T, mass=MASS_N):
    return richardson(mass) * T**2 * np.exp(-barrier / (K * T))


def spv(barrier, T, drive, mass=MASS_N):
    return K * T * np.log1p(drive / saturation(barrier, T, mass))


def apparent(barrier, T, drive, mass=MASS_N):
    return -K * T * np.log(np.exp(-barrier / (K * T))
                           + drive / (richardson(mass) * T**2))


def ceiling(T, drive, mass=MASS_N):
    return K * T * np.log(richardson(mass) * T**2 / drive)


# --- photovoltage and apparent barrier against the numerical current balance
for barrier in (0.5, 0.8):
    for T in (80.0, 200.0, 300.0):
        v_num = numeric_spv(barrier, T, J_N)
        assert abs(v_num - spv(barrier, T, J_N)) < 1e-6
        assert abs(barrier - v_num - apparent(barrier, T, J_N)) < 1e-6
        assert barrier - v_num < min(barrier, ceiling(T, J_N))
v_p = numeric_spv(BARRIER_P, T_COLD, J_P, MASS_P)
assert abs(v_p - spv(BARRIER_P, T_COLD, J_P, MASS_P)) < 1e-6

# --- cold apparent barrier does not depend on the true barrier
true_set = (0.6, 0.7, 0.8, 0.9)
cold_set = [b - numeric_spv(b, T_COLD, J_N) for b in true_set]
assert max(cold_set) - min(cold_set) < 1e-6

# --- false temperature slope and weak response to flux
slope = K * (np.log(richardson(MASS_N) * T_COLD**2 / J_N) + 2)
slope_num = (numeric_spv(BARRIER_N, T_COLD - 1, J_N)
             - numeric_spv(BARRIER_N, T_COLD + 1, J_N)) / 2
assert abs(slope_num / slope - 1) < 1e-3
decade = K * T_COLD * np.log(10)
v_cold = numeric_spv(BARRIER_N, T_COLD, J_N)
assert abs(v_cold - numeric_spv(BARRIER_N, T_COLD, J_N / 10) - decade) < 1e-6

# --- crossover temperature from the Lambert function
w = special.lambertw(BARRIER_N / (2 * K)
                     * np.sqrt(richardson(MASS_N) / J_N)).real
T_cross = BARRIER_N / (2 * K * w)


def log_flux_ratio(T):
    zeta = bulk_zeta(T, DOPING, MASS_N)
    return np.log(emission_flux(BARRIER_N - zeta, zeta, T, MASS_N) / J_N)


assert abs(optimize.brentq(log_flux_ratio, 150, 700) - T_cross) < 1e-2
assert abs(numeric_spv(BARRIER_N, T_cross, J_N)
           - K * T_cross * np.log(2)) < 1e-6
T_safe = optimize.brentq(lambda T: spv(BARRIER_N, T, J_N) - 0.010, 300, 700)

# --- residual bending; 1 meV and 1 % allow for weak Fermi degeneracy
def one_way_current(T):
    mean_speed = np.sqrt(8 * c.k * T / (np.pi * MASS_N * c.m_e))
    return q * DOPING * mean_speed / 4


zeta_300 = bulk_zeta(300.0, DOPING, MASS_N)
assert abs(emission_flux(0.0, zeta_300, 300.0, MASS_N)
           / one_way_current(300.0) - 1) < 0.01
zeta_cold = bulk_zeta(T_COLD, DOPING, MASS_N)
bending_dark = BARRIER_N - zeta_cold
bending_lit = bending_dark - v_cold
assert abs(bending_lit
           - K * T_COLD * np.log(one_way_current(T_COLD) / J_N)) < 1e-3

# --- depletion charge: first integral of Poisson's equation
u_end = 20.0
reach = lambda x, y: y[0] - u_end
reach.terminal = True
start = 1e-4
profile = integrate.solve_ivp(lambda x, y: [y[1], -np.expm1(-y[0])], (0, 60),
                              [start, start - start**2 / 6], events=reach,
                              rtol=1e-9, atol=1e-12)
u_last, slope_last = profile.y[:, -1]
assert abs(u_last - u_end) < 1e-6
assert abs(slope_last**2 / (2 * (u_last - 1 + np.exp(-u_last))) - 1) < 1e-5


def sheet_charge(bending, T):
    u = bending / (K * T)
    debye = np.sqrt(EPS * K * T / (q * DOPING))
    return q * DOPING * debye * np.sqrt(2 * (u - 1 + np.exp(-u)))


def capacitance(v, T):
    step = 1e-5
    b = bending_dark - v
    return (sheet_charge(b + step, T) - sheet_charge(b - step, T)) / (2 * step)


# --- charging under the beam and decay in the dark
J0_cold = saturation(BARRIER_N, T_COLD)
restoring = lambda v: J0_cold * np.expm1(v / (K * T_COLD))
v_near = v_cold - 3 * K * T_COLD
t_charge = gauss(lambda v: capacitance(v, T_COLD) / (J_N - restoring(v)),
                 0, v_near)
t_estimate = (sheet_charge(bending_dark, T_COLD)
              - sheet_charge(bending_dark - v_near, T_COLD)) / J_N
assert abs(t_charge / t_estimate - 1) < 0.01
HOUR = 3600.0
dark_time = lambda v: gauss(lambda s: capacitance(s, T_COLD) / restoring(s),
                            v, v_cold)
v_hour = optimize.brentq(lambda v: np.log(dark_time(v) / HOUR),
                         v_cold - 40 * K * T_COLD, v_cold - 1e-4)
cap_lit = capacitance(v_cold, T_COLD)
v_hour_law = v_cold - K * T_COLD * np.log1p(HOUR * J_N
                                            / (cap_lit * K * T_COLD))
# the law holds the capacitance fixed, which costs less than one kT
assert abs(v_hour - v_hour_law) < K * T_COLD

# --- shunt that holds the photovoltage at 10 mV
shunt = 0.010 / J_N
v_shunted = optimize.brentq(lambda v: restoring(v) + v / shunt - J_N, 0, 0.7)
assert abs(v_shunted - 0.010) < 1e-6


# --- tunnelling through the parabolic depletion barrier
def tunnel_energy(doping):
    return c.hbar / 2 * np.sqrt(doping / (MASS_N * c.m_e * EPS))


def action(fraction, bending, doping):
    root = np.sqrt(1 - fraction)
    return bending / tunnel_energy(doping) * (
        root - fraction * np.log((1 + root) / np.sqrt(fraction)))


def width(bending, doping):
    return np.sqrt(2 * EPS * bending / (q * doping))


b_test, f_test = 0.4, 0.3
w_test = width(b_test, 1e23)
direct = integrate.quad(
    lambda x: 2 / c.hbar * np.sqrt(2 * MASS_N * c.m_e * q * b_test * max(
        (1 - x / w_test)**2 - f_test, 0.0)),
    0, w_test * (1 - np.sqrt(f_test)))[0]
assert abs(direct / action(f_test, b_test, 1e23) - 1) < 1e-5


def tunnel_current(v, barrier, zeta, T, doping):
    kT = K * T
    bending = barrier - zeta - v
    supply = lambda e: (np.log1p(np.exp((-zeta - e) / kT))
                        - np.log1p(np.exp((-zeta - v - e) / kT)))
    under = gauss(lambda e: np.exp(-action(e / bending, bending, doping))
                  * supply(e), 0, bending)
    over = gauss(supply, bending, bending + 40 * kT)
    return richardson(MASS_N) * T**2 / kT * (under + over)


def tunnel_apparent(T, doping):
    zeta = bulk_zeta(T, doping, MASS_N)
    v = steady_voltage(
        lambda s: tunnel_current(s, BARRIER_N, zeta, T, doping),
        J_N, BARRIER_N - zeta - 1e-4)
    return BARRIER_N - v


thin = 1e16   # so weakly doped that tunnelling must vanish
limit = tunnel_current(0.2, BARRIER_N, bulk_zeta(300.0, thin, MASS_N),
                       300.0, thin)
assert abs(limit / (saturation(BARRIER_N, 300.0)
                    * np.expm1(0.2 / (K * 300.0))) - 1) < 0.015
doping_set = (1e22, 1e23, 1e24)
tunnel_set = [tunnel_apparent(T_COLD, d) for d in doping_set]
assert cold_set[2] < tunnel_set[0] < tunnel_set[1] < tunnel_set[2]

# --- other neglected effects, sized for the cold example
field_dark = sheet_charge(bending_dark, T_COLD) / EPS
field_lit = sheet_charge(bending_lit, T_COLD) / EPS
lowering = np.sqrt(q * field_lit / (4 * np.pi * EPS))
top = optimize.minimize_scalar(
    lambda s: field_lit * np.exp(s) + q / (16 * np.pi * EPS * np.exp(s)),
    bounds=(np.log(1e-10), np.log(1e-7)), method="bounded")
assert abs(top.fun / lowering - 1) < 1e-4


def recombination(T, gap, lifetime=1e-9):
    """Midgap-trap recombination current, integrated over the depletion layer."""
    v = spv(BARRIER_N, T, J_N)
    bending = BARRIER_N - bulk_zeta(T, DOPING, MASS_N) - v
    ni2 = (band_density(T, MASS_N) * band_density(T, MASS_P)
           * np.exp(-gap / (K * T)))

    def rate(y):
        n = DOPING * np.exp(-bending * y**2 / (K * T))
        p = ni2 * np.exp(v / (K * T)) / n
        return (n * p - ni2) / (lifetime * (n + p + 2 * np.sqrt(ni2)))
    return q * width(bending, DOPING) * gauss(rate, 0, 1)


rydberg = c.physical_constants["Rydberg constant times hc in eV"][0]
donor_depth = rydberg * MASS_N / EPS_R**2
b_freeze = (2 * DOPING / band_density(T_COLD, MASS_N)
            * np.exp(donor_depth / (K * T_COLD)))
ionised = (-1 + np.sqrt(1 + 4 * b_freeze)) / (2 * b_freeze)
MOBILITY = 1.0    # m^2/Vs, rough value for the cold crystal
free_path = (MOBILITY * MASS_N * c.m_e / q
             * np.sqrt(8 * c.k * T_COLD / (np.pi * MASS_N * c.m_e)))

# --- output
print(f"masses n, p: {MASS_N}, {MASS_P} m_e; permittivity {EPS_R}")
print(f"doping: {DOPING*1e-6:.1e} cm^-3")
print(f"true barriers n, p: {BARRIER_N:.2f}, {BARRIER_P:.2f} eV")
print(f"flux: {FLUX*1e-4:.1e} photons/(cm2 s)")
print(f"pairs, emitted electrons per photon: {PAIRS}, {YIELD}")
print(f"photocurrent n, p: {J_N*1e-4:.3e}, {J_P*1e-4:.3e} A/cm2")
print(f"Richardson constant n, p: {richardson(MASS_N)*1e-4:.2f}, "
      f"{richardson(MASS_P)*1e-4:.2f} A/(cm2 K2)")
print("n-type: T(K) kT(meV) J0(A/cm2) V(V) apparent, ceiling, with tunnelling(eV)")
for T in (300.0, 200.0, 120.0, 80.0):
    print(f"  {T:.0f} {K*T*1e3:.2f} {saturation(BARRIER_N, T)*1e-4:.2e} "
          f"{spv(BARRIER_N, T, J_N):.4f} {apparent(BARRIER_N, T, J_N):.4f} "
          f"{ceiling(T, J_N):.4f} {tunnel_apparent(T, DOPING):.4f}")
print(f"crossover temperature J0 = Jph: {T_cross:.1f} K")
print(f"photovoltage at crossover: {K*T_cross*np.log(2)*1e3:.1f} mV")
print(f"photovoltage below 10 mV only above: {T_safe:.1f} K")
print("80 K, true -> apparent barrier (eV), numerical balance:")
for b, a in zip(true_set, cold_set):
    print(f"  {b:.2f} -> {a:.4f}")
print(f"false temperature slope at 80 K: {slope*1e3:.3f} meV/K")
print(f"shift per tenfold flux change at 80 K: {decade*1e3:.2f} meV")
app_p = BARRIER_P - v_p
print(f"p-type at 80 K: V = {v_p:.4f} V, apparent {app_p:.4f} eV")
print(f"n + p sum at 80 K: true {BARRIER_N+BARRIER_P:.2f}, "
      f"apparent {cold_set[2]+app_p:.4f} eV")
print(f"bulk band edge minus Fermi level, 80 K: {zeta_cold*1e3:.2f} meV")
print(f"band bending dark, lit, 80 K: {bending_dark:.4f}, {bending_lit:.4f} eV")
print(f"one-way current at flat band, 80 K: {one_way_current(T_COLD)*1e-4:.3e} A/cm2")
print(f"charging time to within 3 kT/q of V: {t_charge*1e3:.3f} ms")
print(f"photon dose in that time: {t_charge*FLUX*1e-4:.2e} cm^-2")
print(f"capacitance under the beam: {cap_lit*1e5:.1f} nF/cm2")
print(f"V after 1 h dark: integrated {v_hour:.4f}, log law {v_hour_law:.4f} V")
print(f"shunt holding V at 10 mV: {shunt*1e4:.0f} ohm cm2")
print("80 K with tunnelling: doping(cm^-3) E00(meV) apparent(eV) V(V)")
for d, a in zip(doping_set, tunnel_set):
    print(f"  {d*1e-6:.0e} {tunnel_energy(d)*1e3:.2f} {a:.4f} {BARRIER_N-a:.4f}")
print(f"interface field dark, lit: {field_dark*1e-8:.4f}, {field_lit*1e-8:.4f} MV/cm")
print(f"image-force lowering, lit: {lowering*1e3:.1f} meV")
print(f"potential drop over 1 nm, dark: {field_dark*1e-9*1e3:.2f} mV")
print(f"recombination/photocurrent, 300 K (gap 1.42 eV, 1 ns): "
      f"{recombination(300.0, 1.42)/J_N:.1e}")
print(f"recombination/photocurrent, 80 K (gap 1.50 eV, 1 ns): "
      f"{recombination(80.0, 1.50)/J_N:.1e}")
print(f"donor depth {donor_depth*1e3:.2f} meV; ionised in bulk at 80 K: {ionised:.2f}")
print(f"mean free path (mobility {MOBILITY*1e4:.0f} cm2/Vs): {free_path*1e9:.0f} nm")
print(f"distance for a drop of kT at the interface: {K*T_COLD/field_lit*1e9:.2f} nm")
print("no test failed")
```

Printed output:

```
masses n, p: 0.067, 0.5 m_e; permittivity 12.9
doping: 1.0e+16 cm^-3
true barriers n, p: 0.80, 0.70 eV
flux: 1.0e+13 photons/(cm2 s)
pairs, emitted electrons per photon: 10.0, 0.1
photocurrent n, p: 1.618e-05, 1.586e-05 A/cm2
Richardson constant n, p: 8.05, 60.09 A/(cm2 K2)
n-type: T(K) kT(meV) J0(A/cm2) V(V) apparent, ceiling, with tunnelling(eV)
  300 25.85 2.63e-08 0.1660 0.6340 0.6340 0.6517
  200 17.23 2.23e-15 0.3913 0.4087 0.4087 0.4250
  120 10.34 2.92e-29 0.5653 0.2347 0.2347 0.2497
  80 6.89 2.06e-46 0.6492 0.1508 0.1508 0.1654
crossover temperature J0 = Jph: 372.0 K
photovoltage at crossover: 22.2 mV
photovoltage below 10 mV only above: 387.1 K
80 K, true -> apparent barrier (eV), numerical balance:
  0.60 -> 0.1508
  0.70 -> 0.1508
  0.80 -> 0.1508
  0.90 -> 0.1508
false temperature slope at 80 K: 2.058 meV/K
shift per tenfold flux change at 80 K: 15.87 meV
p-type at 80 K: V = 0.5352 V, apparent 0.1648 eV
n + p sum at 80 K: true 1.50, apparent 0.3157 eV
bulk band edge minus Fermi level, 80 K: 11.94 meV
band bending dark, lit, 80 K: 0.7881, 0.1389 eV
one-way current at flat band, 80 K: 8.599e+03 A/cm2
charging time to within 3 kT/q of V: 1.845 ms
photon dose in that time: 1.85e+10 cm^-2
capacitance under the beam: 83.3 nF/cm2
V after 1 h dark: integrated 0.5198, log law 0.5221 V
shunt holding V at 10 mV: 618 ohm cm2
80 K with tunnelling: doping(cm^-3) E00(meV) apparent(eV) V(V)
  1e+16 2.00 0.1654 0.6346
  1e+17 6.32 0.2139 0.5861
  1e+18 19.97 0.5422 0.2578
interface field dark, lit: 0.0468, 0.0192 MV/cm
image-force lowering, lit: 14.7 meV
potential drop over 1 nm, dark: 4.68 mV
recombination/photocurrent, 300 K (gap 1.42 eV, 1 ns): 5.5e-04
recombination/photocurrent, 80 K (gap 1.50 eV, 1 ns): 3.7e-38
donor depth 5.48 meV; ionised in bulk at 80 K: 0.67
mean free path (mobility 10000 cm2/Vs): 82 nm
distance for a drop of kT at the interface: 3.58 nm
no test failed
```
